# Novaco–McTague rotation of an incommensurate monolayer in linear elastic response

## 1. Definitions and conventions

A monolayer with one rigid unit per hexagonal cell has $N$ cells at mean positions $\mathbf R_j$, lattice constant $a$ and cell area $A=\sqrt3a^2/2$. Cell $j$ sits at $\mathbf R_j+\mathbf u_j$, with $\mathbf u_j$ in the plane. The substrate is rigid and hexagonal, with lattice constant $a_s\neq a$. The mean lattice constant $a$ is held fixed throughout, and only the orientation and the displacements may adjust.

The substrate acts on one cell of the layer through

$$W(\mathbf r)=\sum_{\mathbf G}V_{\mathbf G}e^{i\mathbf G\cdot\mathbf r},\qquad V_{-\mathbf G}=V_{\mathbf G}^*,\qquad |V_{\mathbf G}|=V .$$

The sum runs over the six shortest substrate reciprocal vectors, and the constant term is dropped. Let $\boldsymbol\tau$ be the layer reciprocal vector that coincides in direction with $\mathbf G$ when the two lattices are aligned. The twist $\theta$ is the angle between them, and

$$r=\frac{|\boldsymbol\tau|}{|\mathbf G|}=\frac{a_s}{a},\qquad \varepsilon=r-1 .$$

For long waves the layer is an isotropic elastic sheet with two-dimensional Lamé constants $\lambda,\mu$. I write

$$C=\lambda+2\mu,\qquad \kappa=\frac{C}{\mu}=\frac{c_L^2}{c_T^2},\qquad \eta=\kappa-1=\frac{\lambda+\mu}{\mu}.$$

Here $c_L$ and $c_T$ are the speeds of compression and shear waves. Stability requires $\mu>0$ and $\lambda+\mu>0$, hence $\eta>0$.

Under uniaxial tension the transverse stress vanishes, $\lambda e_{xx}+Ce_{yy}=0$. The two-dimensional Poisson ratio and Young's modulus are therefore

$$\nu=-\frac{e_{yy}}{e_{xx}}=\frac{\lambda}{C},\qquad Y=\frac{\sigma_{xx}}{e_{xx}}=C-\lambda\nu=C(1-\nu^2).$$

## 2. A rigid layer has no preferred angle

With force constants $K_{ij}$, the energy per cell is

$$E=\frac1N\Big[\tfrac12\sum_{ij}\mathbf u_i\cdot K_{ij}\mathbf u_j+\sum_jW(\mathbf R_j+\mathbf u_j)\Big].$$

If $\mathbf u_j=0$, the second term is the average of $e^{i\mathbf G\cdot\mathbf R_j}$ over the layer. For a large layer this average vanishes unless $\mathbf G$ is a reciprocal vector of the layer. Since $|\mathbf G|\ne|\boldsymbol\tau|$, it vanishes at every small twist. Any preference for an angle must therefore come from relaxation.

## 3. Relaxation energy to second order

The displacements are of order $V$, so the expansion

$$W(\mathbf R_j+\mathbf u_j)=W(\mathbf R_j)+\mathbf u_j\cdot\nabla W(\mathbf R_j)+O(V^3)$$

is sufficient for an energy of order $V^2$. The force contains only the waves $e^{i\mathbf G\cdot\mathbf R_j}$, and a harmonic layer responds at the same wave vectors:

$$\mathbf u_j=\sum_{\mathbf G}\mathbf u_{\mathbf G}e^{i\mathbf G\cdot\mathbf R_j},\qquad \mathbf u_{-\mathbf G}=\mathbf u_{\mathbf G}^* .$$

I assume that no two of the six $\mathbf G$ differ by a layer reciprocal vector, so that the six waves are distinct on the lattice. With $D(\mathbf k)=\sum_jK_{0j}e^{i\mathbf k\cdot(\mathbf R_j-\mathbf R_0)}$, averaging over cells gives

$$E=\sum_{\mathbf G}\Big[\tfrac12\mathbf u_{\mathbf G}^*\cdot D(\mathbf G)\mathbf u_{\mathbf G}+iV_{\mathbf G}\,\mathbf G\cdot\mathbf u_{\mathbf G}^*\Big].$$

Now differentiate with respect to $\mathbf u_{\mathbf G}^*$. The elastic terms of $\mathbf G$ and $-\mathbf G$ are equal, which removes the factor $\tfrac12$. The linear term of $-\mathbf G$ contains $\mathbf u_{\mathbf G}$, not its conjugate, and does not contribute. Hence

$$D(\mathbf G)\mathbf u_{\mathbf G}+iV_{\mathbf G}\mathbf G=0,\qquad \mathbf u_{\mathbf G}=-iV_{\mathbf G}D^{-1}(\mathbf G)\mathbf G .$$

On insertion, the elastic term is $+\tfrac12V^2\,\mathbf G\cdot D^{-1}\mathbf G$ for each $\mathbf G$. The linear term is $iV_{\mathbf G}\cdot iV_{\mathbf G}^*\,\mathbf G\cdot D^{-1}\mathbf G=-V^2\,\mathbf G\cdot D^{-1}\mathbf G$. The sum is

$$E=-\tfrac12V^2\sum_{\mathbf G}\mathbf G\cdot D^{-1}(\mathbf G)\,\mathbf G .$$

Because $e^{i\boldsymbol\tau\cdot\mathbf R_j}=1$ on every lattice site, $D(\mathbf G)=D(\mathbf q)$ with $\mathbf q=\mathbf G-\boldsymbol\tau$. The force has the strength of the short wave $\mathbf G$, but the layer resists it with the stiffness of the long moiré wave $\mathbf q$. This stiffness depends on $\theta$.

## 4. The energy as a function of twist

For small $q$ the energy density is $\tfrac12\lambda(e_{xx}+e_{yy})^2+\mu\sum_{ij}e_{ij}^2$. A compression wave has one strain component of modulus $q|u|$ and energy density $\tfrac12Cq^2|u|^2$. A shear wave has $|e_{xy}|=|e_{yx}|=q|u|/2$ and energy density $\mu\cdot2\cdot q^2|u|^2/4=\tfrac12\mu q^2|u|^2$. So $D$ equals $ACq^2$ along $\mathbf q$ and $A\mu q^2$ across it, and

$$\mathbf G\cdot D^{-1}\mathbf G=\frac1A\left[\frac{(\mathbf G\cdot\mathbf q)^2}{Cq^4}+\frac{(\mathbf G\times\mathbf q)^2}{\mu q^4}\right].$$

Take $\mathbf G=|\mathbf G|(1,0)$ and $\boldsymbol\tau=r|\mathbf G|(\cos\theta,\sin\theta)$. Then

$$q^2=|\mathbf G|^2Q,\qquad Q=1+r^2-2r\cos\theta,$$

$$\mathbf G\cdot\mathbf q=|\mathbf G|^2(1-r\cos\theta),\qquad |\mathbf G\times\mathbf q|=|\mathbf G|^2r|\sin\theta| .$$

All powers of $|\mathbf G|$ cancel. Sixfold symmetry makes the six terms equal, so

$$E(\theta)=-\frac{3V^2}{AC}f(\theta),\qquad f=\frac{(1-r\cos\theta)^2+\kappa r^2\sin^2\theta}{Q^2}.$$

Since $(1-r\cos\theta)^2+r^2\sin^2\theta=Q$, writing $\kappa=1+\eta$ gives

$$f=\frac1Q+\frac{\eta r^2\sin^2\theta}{Q^2}.$$

The layer seeks the largest $f$.

## 5. Why soft shear favours a twist

For $|\theta|\ll|1-r|$ we have $Q\approx(1-r)^2+r\theta^2$. The first term of $f$ becomes $(1-r)^{-2}-r\theta^2/(1-r)^4$, and the second becomes $\eta r^2\theta^2/(1-r)^4$. Together,

$$f\approx\frac1{(1-r)^2}+\frac{r(\eta r-1)}{(1-r)^4}\,\theta^2 .$$

The two contributions have distinct meanings. A twist lengthens $\mathbf q$, which shortens the moiré period and stiffens the layer against the required deformation. This is the $-1$. A twist also turns $\mathbf q$ away from $\mathbf G$. In the aligned layer the force is parallel to $\mathbf q$ and can drive only compression. After a twist part of it lies across $\mathbf q$ and drives shear, which yields more easily. This is the $\eta r$.

The aligned layer is unstable against rotation when $\eta r>1$, that is

$$\frac{c_L^2}{c_T^2}>1+\frac1r\qquad\text{or}\qquad \mu<\frac{r}{1+r}\,C .$$

At fixed compression stiffness $C$ and small misfit, the shear modulus must be below about half of $C$. Since $C=\lambda+2\mu$, this is the condition $\lambda>0$, or $\nu>0$. "Sufficiently soft" thus means soft relative to compression, and any isotropic layer with a positive Poisson ratio meets the condition once the misfit is small enough.

## 6. The preferred angle

Put $x=\cos\theta$, so that $dQ/dx=-2r$. Then

$$\frac{df}{dx}=\frac{2r}{Q^2}+\eta r^2\left[-\frac{2x}{Q^2}+\frac{4r(1-x^2)}{Q^3}\right]
=\frac{2r}{Q^3}\Big\{Q+\eta r\big[-xQ+2r(1-x^2)\big]\Big\}.$$

In the square bracket the quadratic terms cancel:

$$-x(1+r^2)+2rx^2+2r-2rx^2=2r-x(1+r^2).$$

The curly bracket is therefore linear in $x$:

$$\{\dots\}=1+r^2+2\eta r^2-rx\,[2+\eta(1+r^2)] .$$

It is positive below its zero $x_*$ and negative above it, so $f$ has a single maximum in $x$. The zero obeys

$$1-x_*=\frac{2r+\eta r(1+r^2)-1-r^2-2\eta r^2}{r[2+\eta(1+r^2)]}=\frac{(1-r)^2(\eta r-1)}{r[2+\eta(1+r^2)]} .$$

If $\eta r\le1$, then $x_*\ge1$, $f$ rises up to $x=1$, and the layer stays aligned. If $\eta r>1$, there are two equivalent minima of the energy at $\pm\theta_*$. With $1-\cos\theta=2\sin^2(\theta/2)$,

$$\boxed{\;\sin^2\frac{\theta_*}{2}=\frac{(1-r)^2(\eta r-1)}{2r\,[2+\eta(1+r^2)]}\;}$$

The potential strength has dropped out. It sets the size of the energy gain, but to second order in $V$ not the angle.

## 7. Limits

**Small misfit.** For $r\to1$ the denominator tends to $4(1+\eta)=4\kappa$, and $\eta r-1\to\kappa-2=\lambda/\mu$. Hence $\theta_*^2/4\approx\varepsilon^2(\lambda/\mu)/(4\kappa)$, or

$$\theta_*\approx|\varepsilon|\sqrt{\lambda/C}=|\varepsilon|\sqrt\nu .$$

For equal Lamé constants, $\nu=1/3$ and $\theta_*\approx|\varepsilon|/\sqrt3$. In the same limit $\mathbf q\approx-|\mathbf G|(\varepsilon,\theta)$, so the moiré pattern turns by an angle $\varphi$ with $\tan\varphi=|\theta_*/\varepsilon|=\sqrt\nu$. This is far larger than the twist itself.

For the energy set $\theta=\varepsilon t$. Then $Q\approx\varepsilon^2(1+t^2)$ and

$$f\approx\frac{1+\kappa t^2}{\varepsilon^2(1+t^2)^2}.$$

From $\kappa-2=\kappa\nu$ follows $\kappa=2/(1-\nu)$, so at $t^2=\nu$ the numerator is $(1+\nu)/(1-\nu)$. Therefore

$$\frac{E(\theta_*)}{E(0)}\to\frac1{1-\nu^2},\qquad E(0)\approx-\frac{3V^2}{AC\varepsilon^2},\qquad E(\theta_*)\approx-\frac{3V^2}{AY\varepsilon^2}.$$

The aligned layer relaxes against the compression modulus $C$, and the twisted layer against the smaller Young's modulus $Y$. The shear part of the twisted relaxation energy is the fraction $\kappa\nu/(1+\kappa\nu)=2\nu/(1+\nu)$.

**Vanishing shear stiffness.** For $\eta\to\infty$ at fixed $r$, the zero of the curly bracket gives $\cos\theta_*=2r/(1+r^2)$. The angle stays small, close to $|\varepsilon|$ for small misfit, because the cost of a longer $\mathbf q$ remains. At $r=1.05$ it is 2.79°. The displacements grow as $1/\mu$, however, so this limit requires $V\to0$ first.

**Where linear response ends.** In the aligned layer each pair $\pm\mathbf G$ gives a displacement wave of amplitude $2V|\mathbf G|/(ACq^2)$ with $q=|\mathbf G||\varepsilon|$. The expansion needs $|\mathbf G|u\ll1$, hence

$$\frac{2V}{AC\varepsilon^2}\ll1 .$$

For a twisted layer $\mu$ enters as well. At fixed $V$ the theory therefore fails as $\varepsilon\to0$, where the layer may form regions locked to the substrate and separated by narrow domain walls. The small-misfit laws hold for misfits that are large compared with $\sqrt{2V/(A\mu)}$, which covers the shear of the twisted layer as well, but small compared with one and with $\nu$. The last condition arises because $\eta r-1\approx\lambda/\mu+\eta\varepsilon$, where the second term must be negligible. If $\nu$ is small, the preference for a twist is weak as well, and nonlinear terms disturb the angle sooner than the first bound suggests.

## 8. Comparison with a discrete lattice

The continuum form of $D$ can be tested on a triangular lattice whose energy is the strain energy of the triangles between neighbouring sites. Its $\lambda$ and $\mu$ can be chosen freely.

Full relaxation in the cosine potential, with the elastic constants of Section 9 and $V=3\times10^{-5}$ eV, was done for an aligned layer of $36\times36$ cells and a twisted one of $54\times54$ cells. The energies agree with the formula within 0.28 % of its value.

The preferred angle was also found by scanning the second-order energy of this lattice from 0 to 30°. For $r=0.99$ and $1.01$, each with $\kappa=2.4$, $8/3$ and $10$, it agrees with the boxed formula within 0.12 %. At $r=1.0285$ the scan gives no twist for $\eta r=0.85$ and a twist of 0.43° for $\eta r=1.15$. At a misfit of 0.2 % and $\nu=0.25$ it gives $\theta_*/\varepsilon=0.5004$ and an energy ratio of 1.0672. The limiting laws predict 0.5000 and 1.0667.

## 9. Worked example: a semiconducting monolayer on an oxide

The parameters are model inputs, chosen in the regime of monolayer MoS$_2$ on the hexagonal surface of ZnO: $a=0.316$ nm, $a_s=0.325$ nm, $Y=120$ N/m and $\nu=0.25$. The potential coefficient $V=3$ meV is an assumption.

The elastic constants are $C=120/(1-0.0625)=128$ N/m, $\lambda=\nu C=32$ N/m and $\mu=(C-\lambda)/2=48$ N/m. So $\kappa=2.667$ and $\eta=1.667$. With $r=1.02848$ the threshold is $1+1/r=1.972$, and the layer should rotate. The angle follows from

$$\sin^2\frac{\theta_*}2=\frac{(0.02848)^2\times0.7141}{2\times1.02848\times5.430}=5.19\times10^{-5},$$

which gives $\theta_*=0.0144$ rad $=0.83°$. The small-misfit law gives 0.82°. The moiré pattern turns by 27.6°, and its period falls from 11.4 to 10.2 nm.

For the energy, 1 N/m is 6.242 eV/nm², so $AC=0.08648\times128\times6.242=69.1$ eV. In the aligned layer

$$E(0)=-\frac{3\times(0.003)^2}{69.1\times(0.02848)^2}\ \text{eV}=-0.482\ \text{meV}.$$

At the preferred twist the energy is $-0.518$ meV, of which 42 % comes from shear. The gain is 0.036 meV per cell, or 7.4 % of the aligned relaxation energy.

This is small beside $k_BT=86$ meV at 1000 K, but it is multiplied by the number of cells. The gain equals $k_BT$ for about 2400 cells, an area roughly 16 nm across. This does not mean that a free island of that size turns to the angle derived here. In a finite island the average of Section 2 does not vanish, and even a rigid island has an energy of first order in $V$. Take real coefficients $V_{\mathbf G}=\pm V$ and an aligned disc of diameter $d=16.3$ nm. The average of each wave over the disc is $2J_1(x)/x$ in modulus, where $J_1$ is a Bessel function and $x=qd/2\approx5.2$. Here $J_1$ is negative, and the sum of the six waves over all positions of the disc ranges from $-3$ to $6$. In the best position the energy per cell is therefore $-6V\cdot2|J_1(x)|/x\approx-2.4$ meV for positive coefficients and half of that for negative ones. Either value is more than thirty times the gain. It depends on the twist and on the shape of the island, so the edges govern the orientation of such a small island. The bulk result applies once the change of the edge energy with twist, per cell, is well below 0.036 meV. For a rigid disc this change is still up to 0.02 meV at a diameter of 300 nm and 0.005 meV at 1 µm. With straight edges it can fall as slowly as the inverse of the island size. For a rigid triangle with edges along the lattice rows, which lie perpendicular to $\mathbf q$ in the aligned state, the edge energy favours alignment by 0.1 to 0.2 meV per cell at a side of 300 nm and by 0.03 to 0.07 meV at 1 µm. It falls well below the gain only for sides of several micrometres, near 10 µm.

## 10. What the model leaves out

**A yielding substrate.** The layer pushes back on the substrate. To leading order in the misfit the two force waves are equal and opposite, so the two compliances add like springs in series. Treat the substrate as an isotropic half-space $z>0$ with shear modulus $\mu_s$ and Poisson ratio $\nu_s$.

For force across $\mathbf q$, the displacement $Ue^{-qz}$ satisfies the equilibrium equation and needs a surface traction $\mu_sqU$. The compliance is $1/(\mu_sq)$.

For force along $\mathbf q$, take $x$ along $\mathbf q$ and the stress function $\phi=Bze^{-qz}\cos qx$, with $\sigma_{xx}=\partial_z^2\phi$, $\sigma_{zz}=\partial_x^2\phi$ and $\sigma_{xz}=-\partial_x\partial_z\phi$. At $z=0$ it gives $\sigma_{zz}=0$, $\sigma_{xx}=-2qB\cos qx$ and $\sigma_{xz}=qB\sin qx$. The outward normal is $-z$, so the applied traction is $-qB\sin qx$. In plane strain $e_{xx}=(1-\nu_s)\sigma_{xx}/(2\mu_s)$, and integration gives $u_x=-(1-\nu_s)B\sin qx/\mu_s$. The compliance is $(1-\nu_s)/(\mu_sq)$.

In $\mathbf G\cdot D^{-1}\mathbf G$ one therefore replaces

$$\frac1{Cq^2}\to\frac1{Cq^2}+\frac{1-\nu_s}{\mu_sq},\qquad \frac1{\mu q^2}\to\frac1{\mu q^2}+\frac1{\mu_sq}.$$

With rough values $\mu_s=45$ GPa and $\nu_s=0.35$, the aligned energy becomes $-1.05$ meV, more than twice the rigid-substrate value. The twist falls only to 0.74°, and the gain to 0.033 meV. For pair forces the wave acting on the substrate points along $\boldsymbol\tau$ rather than $\mathbf G$ and differs in size. With Lennard-Jones forces it is 5 to 7 % weaker, and the values become about $-1.0$ meV, 0.73° and 0.031 meV. A rigid substrate is thus a poor assumption for the relaxation energy here, but a fair one for the angle.

**Nonlinear relaxation.** On a rigid substrate the largest displacements are 8 to 10 pm, and $|\mathbf G|u$ reaches about 0.2. The bound $\sqrt{2V/(A\mu)}$ of Section 7 is 1.5 %, about half the misfit, so the example lies near the edge of the linear regime. For $W=2V\sum\cos\mathbf G\cdot\mathbf r$, summed over one $\mathbf G$ from each pair $\pm\mathbf G$, full relaxation changes the energies by at most 3 %. The changes differ between the aligned and twisted layers. Correction factors from the periodic layers of Section 8, whose twisted member has a twist of about 0.95°, turn the energy ratio 1.074 into 1.096 for $V=+3$ meV and 1.053 for $V=-3$ meV. The twist remains favourable for both signs, but the gain, a small difference of two energies, changes by about a quarter, to 0.045 and 0.026 meV. On the yielding substrate the relative displacements are larger and $|\mathbf G|u$ reaches about 0.44. Full relaxation of the continuum model then gives a twist of 0.78° and a gain of 0.048 meV for $V=+3$ meV, and 0.65° and 0.016 meV for $V=-3$ meV.

**Height modulation.** If $V$ changes with height at the rate $|\mathbf G|V$, the layer also relaxes vertically, which changes the energy by $-3(|\mathbf G|V)^2/[A(k+Bq^4)]$ per cell. Here $k$ is the binding stiffness per area and $B$ the bending rigidity. With the rough values $k=560$ eV/nm⁴ and $B=10$ eV this is $-0.28$ meV. It changes by only 0.0005 meV on twisting, so it hardly affects the choice of angle.

**Temperature.** If the substrate expands more than the layer by $3\times10^{-6}$ per kelvin, an assumed rough difference, heating from 300 to 1000 K raises the misfit to 3.06 % and the twist to 0.89°. Harmonic in-plane vibrations of a periodic $60\times60$ layer at 1000 K have an rms amplitude of 12 pm per axis. Replacing the potential by its average over these vibrations reduces $V$ by 3 % and the second-order energies by 7 %. This is only an estimate, because the amplitude grows slowly with the size of the layer and the average ignores that neighbouring cells move together. It also leaves out the vibrations of the substrate surface. A rough half-space estimate puts these at 15 to 22 pm, which would bring the total reduction of $V$ to between 9 and 14 %. To second order in $V$ such a factor does not change the angle.

**The real case.** The lattice and elastic constants above are typical of the named materials, whereas $V$ is the least certain input. Doubling it would quadruple the second-order gain and bring the layer further into the nonlinear regime. With full relaxation on the rigid substrate the gain grows by a factor of 4.6 for positive coefficients and 2.7 for negative ones. Of the shifts of the angle computed here, that of the yielding substrate is the largest, about 0.09°. For $V=\pm3$ meV nonlinear relaxation shifts the angle by $+0.01°$ and $-0.02°$ on the rigid substrate, and by $+0.04°$ and $-0.09°$ on the yielding one, where it is of similar size. Real oxide surfaces also have steps, reconstructions and sites that bond to island edges. If these fix the orientation during growth, the angle derived here does not apply. The angles of 0.83° on a rigid substrate and 0.74° on a yielding one are therefore second-order results for a large, clean, weakly bound and freely rotating model layer. They indicate the size of the twist to expect under these conditions, not what is observed. The numerical output below lists the main values.

## Values computed for the example and the checks

```
layer, substrate lattice constant: 0.316, 0.325 nm
ratio r = 1.02848; misfit r-1 = 2.848 %
2D Young modulus 120 N/m; 2D Poisson ratio 0.25
C11, lam, mu: 128.0, 32.0, 48.0 N/m
kappa = 2.6667; threshold 1+1/r = 1.9723
V = 3.0 meV; cell area A = 0.08648 nm^2; |G| = 22.324 1/nm
preferred twist: 0.8253 deg = 0.014404 rad
small-misfit estimate of twist: 0.8159 deg
|q| aligned, twisted: 0.6358, 0.7145 1/nm
moire period aligned, twisted: 11.41, 10.15 nm
angle between q and G at preferred twist: 27.57 deg
energy per cell aligned, twisted: -0.4818, -0.5176 meV
gain by twist: 0.0358 meV per cell; ratio 1.0744
shear share of relaxation energy at twist: 42.1 %
kT at 1000 K: 86.17 meV
cells for gain = kT: 2405; island diameter 16.3 nm
TESTS
relaxed lattice vs energy formula, largest error: 2.76e-03
lattice scan vs angle formula, largest error: 1.16e-03
lattice twist at eta*r = 0.85, 1.15: 0.0000, 0.4274 deg
misfit 0.2 %: twist/misfit 0.5004, sqrt(nu) 0.5000
misfit 0.2 %: energy ratio 1.0672, 1/(1-nu^2) 1.0667
shear stiffness to zero, r = 1.05: twist 2.7944 deg
half-space compliance*mu*q along, across q: 0.6500, 1.0000
NEGLECTED EFFECTS
substrate shear modulus 45 GPa, Poisson ratio 0.35
yielding substrate: twist 0.7386 deg
yielding substrate: energy aligned, twisted -1.0481, -1.0810 meV
V = +3.0 meV: nonlinear/linear energy aligned 0.9702, twisted 0.9892
   twisted/aligned energy ratio corrected: 1.0955
   largest displacement aligned, twisted: 8.19, 10.40 pm
   |G| times that: 0.183, 0.232
V = -3.0 meV: nonlinear/linear energy aligned 1.0228, twisted 1.0023
   twisted/aligned energy ratio corrected: 1.0529
   largest displacement aligned, twisted: 8.51, 9.84 pm
   |G| times that: 0.190, 0.220
lattice dispersion (model lattice): twist 0.8276 deg
binding stiffness 562 eV/nm^4; bending rigidity 10 eV
height relaxation energy aligned: -0.2762 meV
its change on twisting: 0.00048 meV
expansion difference 3e-06 1/K, 300 K to 1000 K: misfit 3.064 %, twist 0.8886 deg
thermal rms displacement per axis, 60 x 60 cells: 11.77 pm
thermal factor on V: 0.9660; on energies: 0.9332
```
